# Goos–Hänchen Shift, Reflection Delay and Group Velocity in a Slab Waveguide: verification in Python

```python
"""
Result under test: the group velocity d(omega)/d(beta) of a slab-waveguide mode
equals the speed of a zigzag packet along the guide,
  v = (2 d tan(theta) + z_lo + z_up) / (2 d N1/(c cos(theta)) + t_lo + t_up),
where each total reflection with phase phi(omega, beta) displaces the packet by
z = -d(phi)/d(beta) and delays it by t = d(phi)/d(omega).
Symbols: d core thickness, theta angle from the normal, N1 core group index,
beta propagation constant, kappa transverse wave number in the core,
gamma decay constant in a cladding, lo/up lower and upper interface.
Units: nm, fs, eV (photon energy E = hbar*omega).  Fields go as exp(i(beta z - omega t)).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = sc.c * 1e-6                       # nm/fs
HBAR = sc.hbar / sc.e * 1e15          # eV fs
HC = HBAR * C                         # eV nm


# Smooth dispersion models with rough typical parameters
def n_sic(E):
    return np.sqrt(1 + 5.6 / (1 - (E / 7.6)**2))


def n_silica(E):
    return np.sqrt(1 + 1.10 / (1 - (E / 13.9)**2) - 0.014 / E**2)


def n_air(E):
    return 1.0 + 0.0 * E


def material_group_index(n, E):
    s = 1e-4 * E
    return ((E + s) * n(E + s) - (E - s) * n(E - s)) / (2 * s)


def transverse(E, beta, core, clad):
    k1, k2 = core(E) * E / HC, clad(E) * E / HC
    return np.sqrt(k1**2 - beta**2), np.sqrt(beta**2 - k2**2)


def reflection(E, beta, core, clad, pol):
    """Fresnel coefficient of E_y (TE) or H_y (TM) under total reflection."""
    kappa, gamma = transverse(E, beta, core, clad)
    if pol == "TM":
        kappa, gamma = kappa / core(E)**2, gamma / clad(E)**2
    return (kappa - 1j * gamma) / (kappa + 1j * gamma)


def solve_beta(E, guide, pol, m):
    """Propagation constant from the round-trip phase condition."""
    core, lower, upper, d = guide

    def mismatch(beta):
        kappa = transverse(E, beta, core, lower)[0]
        phases = sum(np.angle(reflection(E, beta, core, clad, pol))
                     for clad in (lower, upper))
        return 2 * kappa * d + phases - 2 * np.pi * m

    low = max(lower(E), upper(E)) * E / HC * (1 + 1e-9)
    high = core(E) * E / HC * (1 - 1e-12)
    return brentq(mismatch, low, high, xtol=1e-18, rtol=1e-14)


def modal_group_index(E, guide, pol, m):
    s = 1e-4 * E
    return HC * (solve_beta(E + s, guide, pol, m)
                 - solve_beta(E - s, guide, pol, m)) / (2 * s)


def shift_and_delay(E, beta, core, clad, pol):
    """Displacement (nm) and delay (fs) from derivatives of the Fresnel phase."""
    def phase(e, b):
        return np.angle(reflection(e, b, core, clad, pol))
    sb, se = 1e-5 * beta, 1e-5 * E
    z = -(phase(E, beta + sb) - phase(E, beta - sb)) / (2 * sb)
    t = HBAR * (phase(E + se, beta) - phase(E - se, beta)) / (2 * se)
    return z, t


def zigzag(E, guide, pol, m):
    core, lower, upper, d = guide
    beta = solve_beta(E, guide, pol, m)
    theta = np.arcsin(beta * HC / (E * core(E)))
    z_lo, t_lo = shift_and_delay(E, beta, core, lower, pol)
    z_up, t_up = shift_and_delay(E, beta, core, upper, pol)
    z_core = 2 * d * np.tan(theta)
    t_core = 2 * d * material_group_index(core, E) / (C * np.cos(theta))
    z_all, t_all = z_core + z_lo + z_up, t_core + t_lo + t_up
    return dict(beta=beta, theta=theta, z_lo=z_lo, t_lo=t_lo, z_up=z_up,
                t_up=t_up, z_core=z_core, t_core=t_core, z_all=z_all,
                t_all=t_all, v=z_all / t_all, v_bare=z_core / t_core,
                v_shift=z_all / t_core, v_delay=z_core / t_all)


def grid_mode(E, guide, pol, m, h=1.0, margin=3000.0):
    """Mode from the wave equation on a grid; no ray or Fresnel input."""
    core, lower, upper, d = guide
    counts = [round(margin / h), round(d / h), round(margin / h)]
    media = (lower, core, upper)
    eps = np.repeat([float(n(E))**2 for n in media], counts)
    n_times_N = np.repeat([float(n(E) * material_group_index(n, E))
                           for n in media], counts)
    p, q = (np.ones_like(eps), eps) if pol == "TE" else (1 / eps, np.ones_like(eps))

    def node(a):
        return (a[:-1] + a[1:]) / 2

    weight = node(p)
    diagonal = ((E / HC)**2 * node(q) - 2 * node(p) / h**2) / weight
    off = p[1:-1] / h**2 / np.sqrt(weight[:-1] * weight[1:])
    index = len(diagonal) - 1 - m
    val, vec = eigh_tridiagonal(diagonal, off, select="i",
                                select_range=(index, index))
    beta = np.sqrt(val[0])
    field2 = vec[:, 0]**2 / weight
    energy_index = (np.sum(node(n_times_N) * field2) / np.sum(field2)
                    / (beta * HC / E))          # meaningful for TE
    return beta, energy_index


def packet_centroid(E0, beta0, transfer, width=0.002, n=128):
    """Centroid (z, t) of a Gaussian packet trace after a transfer factor."""
    u = (np.arange(n) - n // 2) * 12.0 / n
    beta = beta0 * (1 + width * u)[:, None]
    E = E0 * (1 + width * u)[None, :]
    spectrum = np.exp(-(u[:, None]**2 + u[None, :]**2) / 2) * transfer(E, beta)
    field = np.fft.fft(np.fft.ifft(spectrum, axis=0), axis=1)
    density = np.abs(field)**2
    density /= density.sum()
    step = width * 12.0 / n
    z = np.fft.fftfreq(n) * 2 * np.pi / (beta0 * step)
    t = np.fft.fftfreq(n) * 2 * np.pi * HBAR / (E0 * step)
    return np.sum(density * z[:, None]), np.sum(density * t[None, :])


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


E = 0.80
d = 350.0
guide = (n_sic, n_silica, n_air, d)
thick = (n_sic, n_silica, n_air, 800.0)

# Zigzag speed against modes found by diagonalization.
# Tolerance 2e-4: grid error of order (kappa*h)^2 and finite frequency steps.
grid_group = {}
for name, g, pol, m in (("TE0", guide, "TE", 0), ("TM0", guide, "TM", 0),
                        ("TE1", thick, "TE", 1), ("TM1", thick, "TM", 1)):
    ray = zigzag(E, g, pol, m)
    s = 1e-3 * E
    b_mid, energy_index = grid_mode(E, g, pol, m)
    b_plus, b_minus = grid_mode(E + s, g, pol, m)[0], grid_mode(E - s, g, pol, m)[0]
    grid_group[name] = HC * (b_plus - b_minus) / (2 * s)
    assert close(ray["beta"], b_mid, 2e-4)
    assert close(C / ray["v"], grid_group[name], 2e-4)
    assert close(C / ray["v"], modal_group_index(E, g, pol, m), 1e-6)
    if pol == "TE":
        assert close(energy_index, grid_group[name], 2e-4)
        if name == "TE0":
            energy_TE0 = energy_index
    # Omitting either correction, or both, must fail visibly
    for wrong in ("v_bare", "v_shift", "v_delay"):
        assert not close(C / ray[wrong], grid_group[name], 5e-3)

    # Closed forms against derivatives of the Fresnel phase
    core = g[0]
    for clad, side in ((g[1], "lo"), (g[2], "up")):
        b = ray["beta"]
        ka, ga = transverse(E, b, core, clad)
        k1, k2 = core(E) * E / HC, clad(E) * E / HC
        q = 1.0 if pol == "TE" else b**2 / k1**2 + b**2 / k2**2 - 1
        assert close(2 * b / (ka * ga * q), ray["z_" + side], 1e-6)
        if pol == "TE":
            nN1 = core(E) * material_group_index(core, E)
            nN2 = clad(E) * material_group_index(clad, E)
            t_formula = (2 * E / HBAR * (nN1 * ga**2 + nN2 * ka**2)
                         / (C**2 * ka * ga * (ka**2 + ga**2)))
            assert close(t_formula, ray["t_" + side], 1e-6)

# Synthesized packets: one reflection, then a complete round trip.
# Tolerance 1e-3: the packet has a finite spectral width.
packet = {}
for pol in ("TE", "TM"):
    ray = zigzag(E, guide, pol, 0)

    def one_bounce(e, b):
        return reflection(e, b, n_sic, n_silica, pol)

    def round_trip(e, b):
        kappa = transverse(e, b, n_sic, n_silica)[0]
        return (np.exp(2j * kappa * d) * one_bounce(e, b)
                * reflection(e, b, n_sic, n_air, pol))

    z1, t1 = packet_centroid(E, ray["beta"], one_bounce)
    z2, t2 = packet_centroid(E, ray["beta"], round_trip)
    packet[pol] = (z1, t1, z2, t2)
    assert close(z1, ray["z_lo"], 1e-3) and close(t1, ray["t_lo"], 1e-3)
    assert close(z2, ray["z_all"], 1e-3) and close(t2, ray["t_all"], 1e-3)
    assert close(C * t2 / z2, grid_group[pol + "0"], 1e-3)


# Frozen indices: displacement is covered at the phase velocity
def frozen(value):
    return lambda e: value + 0.0 * e


still = (frozen(n_sic(E)), frozen(n_silica(E)), frozen(1.0), d)
frozen_rays = {}
for pol in ("TE", "TM"):
    ray = zigzag(E, still, pol, 0)
    frozen_rays[pol] = ray
    v_phase = E / HBAR / ray["beta"]
    for side, clad in (("lo", still[1]), ("up", still[2])):
        assert close(ray["z_" + side] / ray["t_" + side], v_phase, 1e-6)
        s = 1e-3 * E
        angles = [np.angle(reflection(e, ray["beta"] * e / E, still[0], clad, pol))
                  for e in (E + s, E - s)]
        fixed_angle_delay = HBAR * (angles[0] - angles[1]) / (2 * s)
        assert abs(fixed_angle_delay) < 1e-8 * ray["t_" + side]
    assert ray["v_bare"] < C / modal_group_index(E, still, pol, 0) < v_phase

# Effects outside the lossless, laterally infinite slab
te, tm = zigzag(E, guide, "TE", 0), zigzag(E, guide, "TM", 0)
Ng = C / te["v"]
strip_width = 800.0


def slab_index(e):
    return solve_beta(e, guide, "TE", 0) * HC / e


strip = (slab_index, n_air, n_air, strip_width)
strip_index = solve_beta(E, strip, "TM", 0) * HC / E
strip_Ng = modal_group_index(E, strip, "TM", 0)
thickness_error = 5.0
thicker_Ng = modal_group_index(E, (n_sic, n_silica, n_air, d + thickness_error), "TE", 0)
heating, thermo_optic = 60.0, 4e-5
hot = (lambda e: n_sic(e) + thermo_optic * heating, n_silica, n_air, d)
hot_Ng = modal_group_index(E, hot, "TE", 0)
loss_dB_cm = 3.0
loss_trip = 1 - 10**(-loss_dB_cm * te["z_all"] * 1e-7 / 10)
oxide = 3000.0
leak = {p: np.exp(-2 * oxide * transverse(E, r["beta"], n_sic, n_silica)[1])
        for p, r in (("TE", te), ("TM", tm))}
s = 0.005 * E
beta2 = HBAR**2 * (solve_beta(E + s, guide, "TE", 0) - 2 * te["beta"]
                   + solve_beta(E - s, guide, "TE", 0)) / s**2   # fs^2/nm
pulse, length_mm = 1000.0, 10.0
spread = np.sqrt(1 + (4 * np.log(2) * beta2 * length_mm * 1e6 / pulse**2)**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("photon energy", E, "eV", 2)
show("core thickness", d, "nm", 0)
show("SiC index", n_sic(E))
show("SiC group index", material_group_index(n_sic, E))
show("silica index", n_silica(E))
show("silica group index", material_group_index(n_silica, E))
for name, r in (("TE0", te), ("TM0", tm)):
    show(name + " effective index", r["beta"] * HC / E)
    show(name + " angle from normal", np.degrees(r["theta"]), "degrees", 2)
    show(name + " displacement at silica", r["z_lo"], "nm", 1)
    show(name + " displacement at air", r["z_up"], "nm", 1)
    show(name + " delay at silica", r["t_lo"], "fs", 3)
    show(name + " delay at air", r["t_up"], "fs", 3)
    show(name + " core path along guide", r["z_core"], "nm", 1)
    show(name + " core time", r["t_core"], "fs", 3)
    show(name + " round-trip distance", r["z_all"], "nm", 1)
    show(name + " round-trip time", r["t_all"], "fs", 3)
    show(name + " speed, no corrections", r["v_bare"], "nm/fs", 2)
    show(name + " speed, displacement only", r["v_shift"], "nm/fs", 2)
    show(name + " speed, delay only", r["v_delay"], "nm/fs", 2)
    show(name + " speed, both corrections", r["v"], "nm/fs", 2)
    show(name + " group index, both corrections", C / r["v"])
    show(name + " group index, grid diagonalization", grid_group[name])
show("TE0 group index from field integral", energy_TE0)
show("TE0 packet displacement at silica", packet["TE"][0], "nm", 1)
show("TE0 packet delay at silica", packet["TE"][1], "fs", 3)
show("TE0 packet round-trip speed", packet["TE"][2] / packet["TE"][3], "nm/fs", 2)
show("TE0 frozen-index phase velocity", E / HBAR / frozen_rays["TE"]["beta"], "nm/fs", 2)
show("TE0 frozen-index group velocity", frozen_rays["TE"]["v"], "nm/fs", 2)
show("TE0 frozen-index bare-ray speed", frozen_rays["TE"]["v_bare"], "nm/fs", 2)
print(f"{strip_width:.0f} nm strip: effective index {strip_index:.3f}, "
      f"group index {strip_Ng:.3f}, change {100*(strip_Ng/Ng-1):.1f} %")
print(f"group-index change for {thickness_error:.0f} nm more thickness: {thicker_Ng-Ng:.5f}")
print(f"group-index change for {heating:.0f} K at {thermo_optic:.0e} /K: {hot_Ng-Ng:.5f}")
print(f"power lost per round trip at {loss_dB_cm:.0f} dB/cm: {loss_trip:.2e}")
print(f"intensity factor across {oxide:.0f} nm oxide: TE0 {leak['TE']:.1e}, TM0 {leak['TM']:.1e}")
print(f"TE0 group-velocity dispersion: {beta2*1e6:.0f} fs^2/mm")
print(f"spreading factor of a {pulse:.0f} fs pulse over {length_mm:.0f} mm: {spread:.4f}")
print(f"length of that pulse in the guide: {te['v']*pulse:.0f} nm")
print("all good")
```

It prints:

```
photon energy: 0.80 eV
core thickness: 350 nm
SiC index: 2.5812
SiC group index: 2.6058
silica index: 1.4428
silica group index: 1.4605
TE0 effective index: 2.2144
TE0 angle from normal: 59.08 degrees
TE0 displacement at silica: 490.3 nm
TE0 displacement at air: 416.9 nm
TE0 delay at silica: 3.658 fs
TE0 delay at air: 3.107 fs
TE0 core path along guide: 1168.7 nm
TE0 core time: 11.841 fs
TE0 round-trip distance: 2075.9 nm
TE0 round-trip time: 18.605 fs
TE0 speed, no corrections: 98.70 nm/fs
TE0 speed, displacement only: 175.31 nm/fs
TE0 speed, delay only: 62.81 nm/fs
TE0 speed, both corrections: 111.57 nm/fs
TE0 group index, both corrections: 2.6870
TE0 group index, grid diagonalization: 2.6870
TM0 effective index: 1.8650
TM0 angle from normal: 46.26 degrees
TM0 displacement at silica: 365.8 nm
TM0 displacement at air: 109.2 nm
TM0 delay at silica: 2.303 fs
TM0 delay at air: 0.679 fs
TM0 core path along guide: 731.6 nm
TM0 core time: 8.801 fs
TM0 round-trip distance: 1206.5 nm
TM0 round-trip time: 11.783 fs
TM0 speed, no corrections: 83.12 nm/fs
TM0 speed, displacement only: 137.09 nm/fs
TM0 speed, delay only: 62.08 nm/fs
TM0 speed, both corrections: 102.39 nm/fs
TM0 group index, both corrections: 2.9280
TM0 group index, grid diagonalization: 2.9280
TE0 group index from field integral: 2.6870
TE0 packet displacement at silica: 490.3 nm
TE0 packet delay at silica: 3.658 fs
TE0 packet round-trip speed: 111.57 nm/fs
TE0 frozen-index phase velocity: 135.38 nm/fs
TE0 frozen-index group velocity: 112.63 nm/fs
TE0 frozen-index bare-ray speed: 99.64 nm/fs
800 nm strip: effective index 2.021, group index 2.890, change 7.6 %
group-index change for 5 nm more thickness: 0.00150
group-index change for 60 K at 4e-05 /K: 0.00269
power lost per round trip at 3 dB/cm: 1.43e-04
intensity factor across 3000 nm oxide: TE0 1.8e-18, TM0 3.3e-13
TE0 group-velocity dispersion: 505 fs^2/mm
spreading factor of a 1000 fs pulse over 10 mm: 1.0001
length of that pulse in the guide: 111573 nm
all good
```
